# Dopant-count fluctuation in a small source extension: a program that tests the result

```python
"""Dopant-count fluctuation in a small silicon source extension.

Result under test: independent dopants of mean density n in a fixed volume V
have mean count N = n V and relative standard deviation 1/sqrt(N).
The program also sizes a graded edge, incomplete activation, clustering,
variable box dimensions and an idealised limit of Coulomb ordering, each
taken alone.
Lengths are in nm, and densities inside the program are in nm^-3.
"""
import itertools
import numpy as np
from scipy import constants, integrate
from scipy.special import gammaln
from scipy.stats import binom, poisson


def moments(probabilities):
    """Mean and variance of a count from its explicit distribution."""
    counts = np.arange(len(probabilities))
    mean = np.sum(counts * probabilities)
    return mean, np.sum((counts - mean) ** 2 * probabilities)


def site_count_distribution(occupations, size=250):
    """Count distribution for independently occupied sites, one at a time."""
    distribution = np.zeros(size)
    distribution[0] = 1.0
    for p in occupations:
        shifted = distribution[:-1] * p
        distribution *= 1.0 - p
        distribution[1:] += shifted
    return distribution


# Inputs: length along the current, width, depth
sides = np.array([5.0, 10.0, 5.0])
density_cm3 = 2e20
density = density_cm3 * 1e-21
plateau, nm_per_decade = 3.0, 3.0
active_fraction = 0.70
cluster_fraction, cluster_size = 1.0 - active_fraction, 4
side_sigma = 0.3
anneal_temperature, permittivity = 1300.0, 11.7

# Main estimate
volume = np.prod(sides)
mean_count = density * volume
sigma_count = np.sqrt(mean_count)
relative = 1.0 / np.sqrt(mean_count)

# Random positions in a large crystal cut into 10 x 10 x 10 equal boxes
rng = np.random.default_rng(12345)
crystal_sides = 10 * sides
crystal_dopants = int(round(density * np.prod(crystal_sides)))
box_counts = []
for _ in range(40):
    positions = rng.random((crystal_dopants, 3)) * crystal_sides
    cells = np.floor(positions / sides).astype(int)
    labels = (cells[:, 0] * 10 + cells[:, 1]) * 10 + cells[:, 2]
    box_counts.append(np.bincount(labels, minlength=1000).reshape(10, 10, 10))
box_counts = np.array(box_counts)
sampled_relative = box_counts.std() / box_counts.mean()
# Sampling error is about 0.4 percent of the value
assert abs(sampled_relative / relative - 1) < 0.02
large_counts = box_counts.reshape(40, 5, 2, 5, 2, 5, 2).sum(axis=(2, 4, 6))
large_relative = large_counts.std() / large_counts.mean()
# Fewer large boxes: sampling error about 1 percent
assert abs(sampled_relative / large_relative / np.sqrt(8) - 1) < 0.05

# Silicon lattice sites: eight atoms per cubic cell. The average number for
# this volume is used and held fixed; the actual number depends on where the
# box faces cut the lattice.
lattice_nm = constants.value("lattice parameter of silicon") * 1e9
site_number = int(round(8 * volume / lattice_nm**3))
occupation = mean_count / site_number
site_distribution = site_count_distribution(np.full(site_number, occupation))
site_mean, site_variance = moments(site_distribution)
site_relative = relative * np.sqrt(1 - occupation)
assert abs(site_mean / mean_count - 1) < 1e-8
assert abs(np.sqrt(site_variance) / site_mean / site_relative - 1) < 1e-8
poisson_distribution = poisson.pmf(np.arange(250), mean_count)
distance = 0.5 * np.sum(np.abs(site_distribution - poisson_distribution))
assert distance < 0.005
low = int(np.ceil(mean_count - sigma_count))
high = int(np.floor(mean_count + sigma_count))
within_sigma = site_distribution[low:high + 1].sum()

# Graded edge along the current direction
def profile(x):
    return np.where(x < plateau, 1.0, 10 ** (-(x - plateau) / nm_per_decade))


tail = sides[0] - plateau
effective_length = plateau + nm_per_decade / np.log(10) * (
    1 - 10 ** (-tail / nm_per_decade))
graded_count = density * sides[1] * sides[2] * effective_length
graded_relative = 1 / np.sqrt(graded_count)
integrated_length = integrate.quad(profile, 0, sides[0], points=[plateau])[0]
assert abs(integrated_length / effective_length - 1) < 1e-8
site_x = (np.arange(site_number) + 0.5) * sides[0] / site_number
graded_mean, graded_variance = moments(
    site_count_distribution(occupation * profile(site_x)))
assert abs(graded_mean / graded_count - 1) < 1e-3
# The finite number of sites lowers the spread by about 0.2 percent
assert abs(np.sqrt(graded_variance) / graded_mean / graded_relative - 1) < 0.004

# Incomplete activation: sum over every possible total count
active_count = active_fraction * mean_count
active_relative = 1 / np.sqrt(active_count)
active_distribution = np.zeros(250)
for total, weight in enumerate(poisson_distribution):
    active_distribution += weight * binom.pmf(
        np.arange(250), total, active_fraction)
active_mean, active_variance = moments(active_distribution)
assert abs(active_mean / active_count - 1) < 1e-8
assert abs(np.sqrt(active_variance) / active_mean / active_relative - 1) < 1e-8

# Compact clusters placed independently among single atoms
cluster_relative = relative * np.sqrt(
    1 + cluster_fraction * (cluster_size - 1))
single_distribution = poisson.pmf(
    np.arange(250), (1 - cluster_fraction) * mean_count)
group_mean = cluster_fraction * mean_count / cluster_size
grouped_distribution = np.zeros(250)
group_numbers = np.arange(len(grouped_distribution[::cluster_size]))
grouped_distribution[::cluster_size] = poisson.pmf(group_numbers, group_mean)
cluster_mean, cluster_variance = moments(
    np.convolve(single_distribution, grouped_distribution))
assert abs(cluster_mean / mean_count - 1) < 1e-8
assert abs(np.sqrt(cluster_variance) / cluster_mean / cluster_relative - 1) < 1e-8

# Box dimensions that vary independently from device to device
volume_relative = np.sqrt(np.prod(1 + (side_sigma / sides) ** 2) - 1)
geometry_relative = np.sqrt(relative**2 + volume_relative**2)
nodes, weights = np.polynomial.hermite_e.hermegauss(5)
weights = weights / weights.sum()
mixed_distribution = np.zeros(400)
for i, j, k in itertools.product(range(5), repeat=3):
    varied_sides = sides + side_sigma * nodes[[i, j, k]]
    mixed_distribution += weights[i] * weights[j] * weights[k] * poisson.pmf(
        np.arange(400), density * np.prod(varied_sides))
mixed_mean, mixed_variance = moments(mixed_distribution)
assert abs(mixed_mean / mean_count - 1) < 1e-8
assert abs(np.sqrt(mixed_variance) / mixed_mean / geometry_relative - 1) < 1e-8

# Idealised limit: exactly neutral ideal gas of mobile donors and electrons at
# the anneal. Holes are neglected, being far fewer than the electrons.
ordered_relative = 1 / np.sqrt(2 * mean_count)
counts = np.arange(250)
log_weights = 2 * (counts * np.log(mean_count) - gammaln(counts + 1))
neutral_distribution = np.exp(log_weights - log_weights.max())
neutral_distribution /= neutral_distribution.sum()
neutral_mean, neutral_variance = moments(neutral_distribution)
# The curvature formula is asymptotic, with corrections of order 1/N
assert abs(np.sqrt(neutral_variance) / neutral_mean / ordered_relative - 1) < 0.01
# This formula assumes a smooth density and small potentials. The length it gives
# is well below the mean dopant spacing of 1.7 nm, so it is only a rough scale.
screening_nm = 1e9 * np.sqrt(
    permittivity * constants.epsilon_0 * constants.k * anneal_temperature
    / (constants.e**2 * density_cm3 * 1e6))
near_face_fraction = 1 - np.prod(1 - 2 * screening_nm / sides)

print(f"Length, width, depth: {sides[0]:.0f}, {sides[1]:.0f}, {sides[2]:.0f} nm")
print(f"Mean dopant density: {density_cm3:.1e} cm^-3")
print(f"Volume: {volume:.0f} nm^3 = {volume * 1e-21:.2e} cm^3")
print(f"Mean dopant count: {mean_count:.1f} atoms")
print(f"Standard deviation: {sigma_count:.2f} atoms")
print(f"Relative fluctuation, main estimate: {100 * relative:.2f} %")
print(f"Relative fluctuation, random positions: {100 * sampled_relative:.2f} %")
print(f"Same, all box sides doubled: {100 * large_relative:.2f} %")
print(f"Silicon lattice parameter: {lattice_nm:.4f} nm")
print(f"Average number of silicon sites in box: {site_number:d} sites")
print(f"Site occupation probability: {100 * occupation:.3f} %")
print(f"Relative fluctuation with finite sites: {100 * site_relative:.2f} %")
print(f"Probability of {low} to {high} atoms: {100 * within_sigma:.1f} %")
print(f"Graded edge, plateau length: {plateau:.1f} nm")
print(f"Graded edge, fall: {nm_per_decade:.1f} nm per decade")
print(f"Graded edge, effective length: {effective_length:.2f} nm")
print(f"Graded edge, mean count: {graded_count:.1f} atoms")
print(f"Graded edge, relative fluctuation: {100 * graded_relative:.1f} %")
print(f"Active fraction: {100 * active_fraction:.0f} %")
print(f"Mean active count: {active_count:.1f} atoms")
print(f"Active-count relative fluctuation: {100 * active_relative:.1f} %")
print(f"Atoms in clusters: {100 * cluster_fraction:.0f} %")
print(f"Cluster size: {cluster_size:d} dopant atoms")
print(f"Clustered total-count fluctuation: {100 * cluster_relative:.1f} %")
print(f"Standard deviation of each side: {side_sigma:.1f} nm")
print(f"Relative volume spread: {100 * volume_relative:.1f} %")
print(f"Count fluctuation including geometry: {100 * geometry_relative:.1f} %")
print(f"Anneal temperature: {anneal_temperature:.0f} K")
print(f"Relative permittivity: {permittivity:.1f} (dimensionless)")
print(f"Classical electron screening length: {screening_nm:.2f} nm")
print(f"Box volume within that length of a face: {100 * near_face_fraction:.0f} %")
print(f"Neutral ideal-gas limit, fluctuation: {100 * ordered_relative:.1f} %")
print("success")
```

It prints:

```
Length, width, depth: 5, 10, 5 nm
Mean dopant density: 2.0e+20 cm^-3
Volume: 250 nm^3 = 2.50e-19 cm^3
Mean dopant count: 50.0 atoms
Standard deviation: 7.07 atoms
Relative fluctuation, main estimate: 14.14 %
Relative fluctuation, random positions: 14.14 %
Same, all box sides doubled: 4.96 %
Silicon lattice parameter: 0.5431 nm
Average number of silicon sites in box: 12485 sites
Site occupation probability: 0.400 %
Relative fluctuation with finite sites: 14.11 %
Probability of 43 to 57 atoms: 71.3 %
Graded edge, plateau length: 3.0 nm
Graded edge, fall: 3.0 nm per decade
Graded edge, effective length: 4.02 nm
Graded edge, mean count: 40.2 atoms
Graded edge, relative fluctuation: 15.8 %
Active fraction: 70 %
Mean active count: 35.0 atoms
Active-count relative fluctuation: 16.9 %
Atoms in clusters: 30 %
Cluster size: 4 dopant atoms
Clustered total-count fluctuation: 19.5 %
Standard deviation of each side: 0.3 nm
Relative volume spread: 9.0 %
Count fluctuation including geometry: 16.8 %
Anneal temperature: 1300 K
Relative permittivity: 11.7 (dimensionless)
Classical electron screening length: 0.60 nm
Box volume within that length of a face: 49 %
Neutral ideal-gas limit, fluctuation: 10.0 %
success
```
